# Debugging a numerical check: Why ion injection limits itself at a blocking cathode

```python
# Result under test: with voltage V held across a dielectric of thickness L,
# an ion sheet at distance d from the cathode cancels the anode field when its
# areal density is N = eps*V/(q*d). Injection of ions then stops, if the ions
# are blocked at that plane; thermal motion adds a small correction.
# Internal units: nm, V, s, elementary charges. x runs from anode to cathode.
# c = q/eps (V nm); n = ion density (nm^-3); F = field (V/nm); kT in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import brentq
from scipy.special import j1

L, d, V, T = 100.0, 25.0, 10.0, 525.0
kappa = 3.9                 # rough static permittivity of SiO2
mobility = 0.1              # nm^2/(V s) = 1e-15 cm^2/(V s), rough
n_source = 1e-4             # nm^-3 = 1e17 cm^-3, model parameter
F_break = 1.0               # V/nm = 10 MV/cm, rough
kT = sc.k * T / sc.e
c = sc.e / (sc.epsilon_0 * kappa) * 1e9
N_star = V / (c * d)


def poisson_response(x):
    """Finite-difference Poisson: phi = bare + response @ areal_charges."""
    gaps = np.diff(np.concatenate(([0.0], x, [L])))
    A = np.diag(1 / gaps[:-1] + 1 / gaps[1:])
    A -= np.diag(1 / gaps[1:-1], 1) + np.diag(1 / gaps[1:-1], -1)
    inverse = np.linalg.inv(A)
    return c * inverse, inverse[:, 0] * V / gaps[0]


def plate_fields(x, charges):
    response, bare = poisson_response(x)
    phi = bare + response @ charges
    return (V - phi[0]) / x[0], phi[-1] / (L - x[-1])


# Sheet: find the cancelling density from the Poisson solution
grid = np.arange(1, 200) * 0.5
for dist in (5.0, 25.0, 60.0):
    unit = (np.abs(grid - (L - dist)) < 1e-9).astype(float)
    found = brentq(lambda N: plate_fields(grid, N * unit)[0], 0, 5, xtol=1e-13)
    assert abs(found * c * dist / V - 1) < 1e-8
    # A blocking cathode changes its charge only through the outer circuit
    wire = (plate_fields(grid, found * unit)[1] - V / L) / c
    assert abs(wire / found - (1 - dist / L)) < 1e-8
slab = (np.abs(grid - (L - d)) < 15.1).astype(float)
assert abs(plate_fields(grid, N_star * slab / slab.sum())[0]) < 1e-9

# Packed layer directly on the cathode, one ion per SiO2 unit (2.2 g/cm3 rough)
n_site = 2.2 / 60.08 * sc.N_A * 1e-21
w_pack = np.sqrt(2 * V / (c * n_site))
x_pack = L - w_pack * (np.arange(200)[::-1] + 0.5) / 200
pack_fields = plate_fields(x_pack, np.full(200, n_site * w_pack / 200))
assert abs(pack_fields[0]) < 1e-6
assert abs(pack_fields[1] * w_pack / (2 * V) - 1) < 1e-5


def bernoulli(u):
    u = np.clip(u, -500, 500)
    small = np.abs(u) < 1e-6
    safe = np.where(small, 1.0, u)
    return np.where(small, 1 - u / 2, safe / np.expm1(safe))


def drift_diffusion(n0, dist, times, removing=False):
    """Ions enter at x=0 with density n0 and meet a plane at L-dist."""
    span, widths = L - dist, []
    while sum(widths) < span:
        widths.append(min(0.02 * 1.12 ** len(widths), 1.0))
    h = np.array(widths[::-1]) * span / sum(widths)
    x = np.cumsum(h) - h / 2
    response, bare = poisson_response(x)
    gaps = np.diff(np.concatenate(([0.0], x)))[:, None]
    D = mobility * kT

    def fluxes(n):
        phi = bare[:, None] + response @ (n * h[:, None])
        edge = np.ones((1, n.shape[1]))
        p, m = np.vstack((V * edge, phi)), np.vstack((n0 * edge, n))
        u = (p[:-1] - p[1:]) / kT
        flow = D / gaps * (bernoulli(-u) * m[:-1] - bernoulli(u) * m[1:])
        out = 0 * edge
        if removing:
            half = h[-1] / 2
            u_end = phi[-1:] / (L - x[-1]) * half / kT
            out = D / half * bernoulli(-u_end) * n[-1:]
        return np.vstack((flow, out)), (V - phi[0]) / x[0]

    def rate(t, n):
        flow = fluxes(n)[0]
        return (flow[:-1] - flow[1:]) / h[:, None]

    run = solve_ivp(rate, (0, times[-1]), np.zeros(len(x)), method="BDF",
                    t_eval=times, vectorized=True, rtol=1e-6, atol=1e-6 * n0)
    assert run.success
    flow, F_anode = fluxes(run.y)
    charges = run.y * h[:, None]
    total = charges.sum(axis=0)
    centroid = (charges * (L - x)[:, None]).sum(axis=0) / total
    return x, run.y, total, centroid, F_anode, flow[0]


times = np.geomspace(1e2, 1e7, 501)
x, n, N_t, dbar, F_a, J = drift_diffusion(n_source, d, times)
J0 = mobility * n_source * V / L
# Centroid law on every computed profile
assert np.max(np.abs(F_a - (V - c * N_t * dbar) / L)) < 1e-8
# Injection stops, close to the sheet density
assert abs(J[-1] / J0) < 1e-3
assert abs(N_t[-1] / np.interp(3e6, times, N_t) - 1) < 1e-3
assert abs(N_t[-1] / N_star - 1) < 0.05
i = int(np.argmax(F_a < 0))
assert i > 0
part = F_a[i - 1] / (F_a[i - 1] - F_a[i])
t_zero = times[i - 1] + part * (times[i] - times[i - 1])
N_zero, d_zero = np.interp(t_zero, times, N_t), np.interp(t_zero, times, dbar)
assert abs(c * N_zero * d_zero / V - 1) < 1e-3

# Twice the standoff: about half the ions (thermal terms cause the rest)
N_far = drift_diffusion(n_source, 2 * d, np.array([1e7]))[2][-1]
assert abs(N_far / N_t[-1] - 0.5) < 0.03
# A plane that removes ions: the flux persists
J_removed = drift_diffusion(n_source, d, np.array([1e7]), True)[5][-1]
assert J_removed / J0 > 0.5
# Exponential filling in the dilute limit; tolerance covers thermal thickness
tau = L / (c * mobility * n_source * d)
n_dilute = 1e-6
tau_dilute = tau * n_source / n_dilute
N_dilute = drift_diffusion(n_dilute, d, np.array([tau_dilute]))[2][-1]
assert abs(N_dilute / N_star - (1 - np.exp(-1))) < 0.02

# Thermal end state from the closed solution n = n_min / cos^2(k (x - x_min))
span = L - d
k0 = np.sqrt(c * n_source / (2 * kT))


def end_state(k):
    alpha = np.arccos(k / k0)
    beta = k * span - alpha
    n_min = 2 * kT * k ** 2 / c
    n_plane = n_min / np.cos(beta) ** 2
    F_plane = 2 * kT * k * np.tan(beta)
    F_anode = -2 * kT * k * np.tan(alpha)
    return F_plane, F_anode, n_plane, n_min, alpha / k


def mismatch(k):
    F_plane, _, n_plane, _, _ = end_state(k)
    return F_plane * d + kT * np.log(n_plane / n_source) - V


k_low = brentq(lambda k: k * span - np.arccos(k / k0), 0, k0)
k_top = brentq(lambda k: k * span - np.pi / 2 - np.arccos(k / k0), 0, k0,
               xtol=1e-15)
k_eq = brentq(mismatch, k_low, k_top * (1 - 1e-9), xtol=1e-15)
F_p, F_a_eq, n_p, n_min, x_min = end_state(k_eq)
N_eq = (F_p - F_a_eq) / c
assert abs(N_t[-1] / N_eq - 1) < 0.005
assert abs(F_a[-1] - F_a_eq) < 3e-4
n_last = n_min / np.cos(k_eq * (x[-1] - x_min)) ** 2
assert abs(n[-1, -1] / n_last - 1) < 0.03

# Electron emission from the cathode: WKB barrier with thermal supply
barrier, m_tunnel, kappa_opt = 3.2, 0.42, 2.1     # rough values
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9


def emission(field, mass, image):
    y = (np.arange(1400) + 0.5) * 0.01
    U = barrier - field * y - image * coulomb / (4 * kappa_opt * y)
    E = np.linspace(-1.5, barrier + 1, 2500)
    decay = np.sqrt(2 * mass * sc.m_e * sc.e
                    * np.maximum(U[None, :] - E[:, None], 0)) / sc.hbar
    exponent = 2 * decay.sum(axis=1) * 0.01e-9
    supply = np.log1p(np.exp(-E / kT))
    pref = 4 * np.pi * sc.e * sc.m_e * sc.k * T / sc.h ** 3
    current = pref * sc.e * trapezoid(np.exp(-exponent) * supply, E)
    return current * 1e-4, np.interp(0, E, exponent)


F_c = V / d
triangle = (4 * np.sqrt(2 * m_tunnel * sc.m_e) * (barrier * sc.e) ** 1.5
            / (3 * sc.hbar * sc.e * F_c * 1e9))
assert abs(emission(F_c, m_tunnel, 0)[1] / triangle - 1) < 0.01
top = barrier - np.sqrt(coulomb * F_c / kappa_opt)
richardson = (4 * np.pi * sc.e * sc.m_e * (sc.k * T) ** 2 / sc.h ** 3
              * np.exp(-top / kT) * 1e-4)
# Heavy mass leaves only emission over the top; 5 % covers the energy grid
assert abs(emission(F_c, 1e6, 1)[0] / richardson - 1) < 0.05
J_e = emission(F_c, m_tunnel, 1)[0]
sigma = N_star * 1e14 * sc.e

# Ion correlation: each ion with its neutralizing disc of radius R
R = 1 / np.sqrt(np.pi * N_star)
disc_self = 2 * quad(lambda s: (j1(s) / s) ** 2, 1e-9, 300, limit=1000)[0]
assert abs(disc_self - 8 / (3 * np.pi)) < 1e-4
mu_corr = 1.5 * (disc_self - 2) * coulomb / (kappa * R)
hop = 0.5 * (V / L) / (2 * kT)                    # rough hop length 0.5 nm

# The same density from the formula in atomic units
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
hartree = sc.physical_constants["Hartree energy in eV"][0]
N_ang = kappa * (V / hartree) / (4 * np.pi * d * 10 / bohr) / bohr ** 2
assert abs(N_ang / (N_star * 0.01) - 1) < 1e-7


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (Cu+ in SiO2)")
show("thickness L", L, "nm")
show("sheet to cathode d", d, "nm")
show("internal voltage V", V, "V")
show("temperature", T, "K")
show("thermal energy kT", kT, "eV")
show("relative permittivity, rough", kappa)
show("ion mobility, rough", mobility * 1e-14, "cm2/Vs")
show("source density, model", n_source * 1e21, "cm^-3")
print("SHEET RESULT")
show("cancelling density N*", N_star * 1e14, "cm^-2")
show("N* converted", N_ang, "angstrom^-2")
show("sheet charge", sigma * 1e6, "uC/cm2")
show("initial anode field", V / L * 10, "MV/cm")
show("cathode field at cancellation", F_c * 10, "MV/cm")
show("anode charge lost per ion, d/L", d / L, "q")
show("circuit charge per ion", 1 - d / L, "q")
show("mean ion spacing", N_star ** -0.5, "nm")
print("FILLING (drift-diffusion)")
show("sheet-model time constant", tau, "s", ".3g")
for t in (1e4, 1e5, 3e5, 1e6, 1e7):
    a, b, f = (np.interp(t, times, q) for q in (N_t / N_star, F_a * 10, J / J0))
    print(f"t={t:.0e} s: N/N*={a:.3f}, F_a={b:.3f} MV/cm, flux/initial={f:.4f}")
show("anode field crosses zero at", t_zero, "s", ".3g")
show("N/N* at crossing", N_zero / N_star, "", ".3f")
show("centroid to cathode at crossing", d_zero, "nm", ".2f")
show("final N, d doubled / d", N_far / N_t[-1], "", ".3f")
show("flux/initial if plane removes ions", J_removed / J0, "", ".3f")
show("dilute run N/N* at its time constant", N_dilute / N_star, "", ".3f")
print("THERMAL END STATE")
show("total N/N*", N_eq / N_star, "", ".4f")
show("anode field", F_a_eq * 10, "MV/cm", ".3f")
show("field at ion-tight plane", F_p * 10, "MV/cm", ".3f")
show("thermal voltage loss", V - F_p * d, "V", ".3f")
show("pile thickness 2kT/(qF)", 2 * kT / F_p, "nm", ".3f")
show("ion density at plane", n_p * 1e21, "cm^-3", ".3g")
print("NEGLECTED EFFECTS (rough)")
show("breakdown field assumed", F_break * 10, "MV/cm")
show("least d without breakdown", V / F_break, "nm")
show("packed layer at d=0, width", w_pack, "nm", ".2f")
show("packed layer, cathode field", pack_fields[1] * 10, "MV/cm", ".3g")
show("electron current at cathode", J_e, "A/cm2", ".1e")
show("initial ion current", J0 * sc.e * 1e14, "A/cm2", ".2e")
show("electron charge in 1e6 s / sheet charge", J_e * 1e6 / sigma, "", ".1e")
show("hopping speed-up at initial field", np.sinh(hop) / hop, "", ".3f")
show("site filling at plane", 100 * n_p / n_site, "%", ".2f")
show("ion correlation energy shift", mu_corr, "eV", ".2f")
show("N* change per 0.5 V contact potential", 100 * 0.5 / V, "%")
print("all assertions hold")
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

Diagnosis: The run was killed before anything was printed, so the output does not show which part used up the time. The likeliest cause is the adaptive stiff solver: it estimated its Jacobian by finite differences, and close to the steady state, where steps are long, that estimate is too inaccurate for its Newton iteration, so the steps collapse. The drift-diffusion equations are now advanced by backward Euler on a set list of times with an exact Jacobian, and the electron-emission grid is halved in distance. The physics, the tested quantities and the existing tolerances are unchanged; backward Euler is only first order in time, so a new test halves the number of steps and prints the shift.

The change:

```diff
@@ -7,5 +7,5 @@
 import numpy as np
 from scipy import constants as sc
-from scipy.integrate import solve_ivp, quad, trapezoid
+from scipy.integrate import quad, trapezoid
 from scipy.optimize import brentq
 from scipy.special import j1
@@ -58,12 +58,16 @@
 
 def bernoulli(u):
+    """B(u) = u/(exp(u)-1) and its derivative; note B(-u) = B(u) + u."""
     u = np.clip(u, -500, 500)
     small = np.abs(u) < 1e-6
     safe = np.where(small, 1.0, u)
-    return np.where(small, 1 - u / 2, safe / np.expm1(safe))
+    B = np.where(small, 1 - u / 2, safe / np.expm1(safe))
+    slope = np.where(small, -0.5, B * (1 - B - u) / safe)
+    return B, slope
 
 
 def drift_diffusion(n0, dist, times, removing=False):
-    """Ions enter at x=0 with density n0 and meet a plane at L-dist."""
+    """Ions enter at x=0 with density n0 and meet a plane at L-dist.
+    Backward Euler in time, Newton iteration with the exact Jacobian."""
     span, widths = L - dist, []
     while sum(widths) < span:
@@ -71,38 +75,70 @@
     h = np.array(widths[::-1]) * span / sum(widths)
     x = np.cumsum(h) - h / 2
+    m = len(x)
     response, bare = poisson_response(x)
-    gaps = np.diff(np.concatenate(([0.0], x)))[:, None]
     D = mobility * kT
+    G = D / np.diff(np.concatenate(([0.0], x)))
+    padded = np.vstack((np.zeros((1, m)), response))
+    du_dn = (padded[:-1] - padded[1:]) * h / kT
+    half = h[-1] / 2
+    end = half / ((L - x[-1]) * kT)
+    here = np.arange(m)
 
     def fluxes(n):
-        phi = bare[:, None] + response @ (n * h[:, None])
-        edge = np.ones((1, n.shape[1]))
-        p, m = np.vstack((V * edge, phi)), np.vstack((n0 * edge, n))
-        u = (p[:-1] - p[1:]) / kT
-        flow = D / gaps * (bernoulli(-u) * m[:-1] - bernoulli(u) * m[1:])
-        out = 0 * edge
+        phi = bare + response @ (n * h)
+        left = np.concatenate(([n0], n[:-1]))
+        u = (np.concatenate(([V], phi[:-1])) - phi) / kT
+        B, slope = bernoulli(u)
+        flow = np.zeros(m + 1)
+        flow[:-1] = G * ((B + u) * left - B * n)
+        K = np.zeros((m + 1, m))
+        K[:-1] = (G * ((slope + 1) * left - slope * n))[:, None] * du_dn
+        K[here, here] -= G * B
+        K[here[1:], here[:-1]] += (G * (B + u))[1:]
         if removing:
-            half = h[-1] / 2
-            u_end = phi[-1:] / (L - x[-1]) * half / kT
-            out = D / half * bernoulli(-u_end) * n[-1:]
-        return np.vstack((flow, out)), (V - phi[0]) / x[0]
-
-    def rate(t, n):
-        flow = fluxes(n)[0]
-        return (flow[:-1] - flow[1:]) / h[:, None]
-
-    run = solve_ivp(rate, (0, times[-1]), np.zeros(len(x)), method="BDF",
-                    t_eval=times, vectorized=True, rtol=1e-6, atol=1e-6 * n0)
-    assert run.success
-    flow, F_anode = fluxes(run.y)
-    charges = run.y * h[:, None]
+            u_end = phi[-1] * end
+            B, slope = bernoulli(u_end)
+            flow[-1] = D / half * (B + u_end) * n[-1]
+            K[-1] = D / half * (slope + 1) * n[-1] * response[-1] * h * end
+            K[-1, -1] += D / half * (B + u_end)
+        return flow, K, (V - phi[0]) / x[0]
+
+    def advance(old, dt, depth=0):
+        n = old.copy()
+        for _ in range(15):
+            flow, K, _ = fluxes(n)
+            residual = (n - old) * h / dt - flow[:-1] + flow[1:]
+            step = np.linalg.solve(np.diag(h / dt) - K[:-1] + K[1:], -residual)
+            if not np.all(np.isfinite(step)):
+                break
+            n = n + step
+            if np.all(np.abs(step) <= 1e-6 * (np.abs(n) + n0)):
+                return n
+        assert depth < 6, "Newton iteration failed"
+        return advance(advance(old, dt / 2, depth + 1), dt / 2, depth + 1)
+
+    n, t_old = np.zeros(m), 0.0
+    profiles, F_anode, inflow = [], [], []
+    for t in times:
+        n = advance(n, t - t_old)
+        t_old = t
+        flow, _, field = fluxes(n)
+        profiles.append(n)
+        F_anode.append(field)
+        inflow.append(flow[0])
+    profiles = np.array(profiles).T
+    charges = profiles * h[:, None]
     total = charges.sum(axis=0)
     centroid = (charges * (L - x)[:, None]).sum(axis=0) / total
-    return x, run.y, total, centroid, F_anode, flow[0]
-
-
-times = np.geomspace(1e2, 1e7, 501)
+    return x, profiles, total, centroid, np.array(F_anode), np.array(inflow)
+
+
+times = np.geomspace(1e2, 1e7, 601)
 x, n, N_t, dbar, F_a, J = drift_diffusion(n_source, d, times)
 J0 = mobility * n_source * V / L
+# Time-step test: half as many steps
+N_coarse = drift_diffusion(n_source, d, times[::2])[2]
+step_shift = np.max(np.abs(N_coarse - N_t[::2])) / N_star
+assert step_shift < 0.01
 # Centroid law on every computed profile
 assert np.max(np.abs(F_a - (V - c * N_t * dbar) / L)) < 1e-8
@@ -119,8 +155,9 @@
 
 # Twice the standoff: about half the ions (thermal terms cause the rest)
-N_far = drift_diffusion(n_source, 2 * d, np.array([1e7]))[2][-1]
+late = np.geomspace(1e2, 1e7, 151)
+N_far = drift_diffusion(n_source, 2 * d, late)[2][-1]
 assert abs(N_far / N_t[-1] - 0.5) < 0.03
 # A plane that removes ions: the flux persists
-J_removed = drift_diffusion(n_source, d, np.array([1e7]), True)[5][-1]
+J_removed = drift_diffusion(n_source, d, late, True)[5][-1]
 assert J_removed / J0 > 0.5
 # Exponential filling in the dilute limit; tolerance covers thermal thickness
@@ -128,5 +165,6 @@
 n_dilute = 1e-6
 tau_dilute = tau * n_source / n_dilute
-N_dilute = drift_diffusion(n_dilute, d, np.array([tau_dilute]))[2][-1]
+dilute_times = tau_dilute * np.geomspace(1e-3, 1, 301)
+N_dilute = drift_diffusion(n_dilute, d, dilute_times)[2][-1]
 assert abs(N_dilute / N_star - (1 - np.exp(-1))) < 0.02
 
@@ -168,10 +206,11 @@
 
 def emission(field, mass, image):
-    y = (np.arange(1400) + 0.5) * 0.01
+    dy = 0.02
+    y = (np.arange(700) + 0.5) * dy
     U = barrier - field * y - image * coulomb / (4 * kappa_opt * y)
     E = np.linspace(-1.5, barrier + 1, 2500)
     decay = np.sqrt(2 * mass * sc.m_e * sc.e
                     * np.maximum(U[None, :] - E[:, None], 0)) / sc.hbar
-    exponent = 2 * decay.sum(axis=1) * 0.01e-9
+    exponent = 2 * decay.sum(axis=1) * dy * 1e-9
     supply = np.log1p(np.exp(-E / kT))
     pref = 4 * np.pi * sc.e * sc.m_e * sc.k * T / sc.h ** 3
@@ -233,5 +272,6 @@
     a, b, f = (np.interp(t, times, q) for q in (N_t / N_star, F_a * 10, J / J0))
     print(f"t={t:.0e} s: N/N*={a:.3f}, F_a={b:.3f} MV/cm, flux/initial={f:.4f}")
-show("anode field crosses zero at", t_zero, "s", ".3g")
+show("largest shift of N/N* with half the steps", step_shift, "", ".4f")
+show("anode field crosses zero at", t_zero, "s", ".2g")
 show("N/N* at crossing", N_zero / N_star, "", ".3f")
 show("centroid to cathode at crossing", d_zero, "nm", ".2f")
```

After the repair:

```
INPUTS (Cu+ in SiO2)
thickness L: 100 nm
sheet to cathode d: 25 nm
internal voltage V: 10 V
temperature: 525 K
thermal energy kT: 0.04524 eV
relative permittivity, rough: 3.9
ion mobility, rough: 1e-15 cm2/Vs
source density, model: 1e+17 cm^-3
SHEET RESULT
cancelling density N*: 8.621e+12 cm^-2
N* converted: 0.0008621 angstrom^-2
sheet charge: 1.381 uC/cm2
initial anode field: 1 MV/cm
cathode field at cancellation: 4 MV/cm
anode charge lost per ion, d/L: 0.25 q
circuit charge per ion: 0.75 q
mean ion spacing: 3.406 nm
FILLING (drift-diffusion)
sheet-model time constant: 8.62e+04 s
t=1e+04 s: N/N*=0.100, F_a=0.783 MV/cm, flux/initial=0.7857
t=1e+05 s: N/N*=0.610, F_a=0.278 MV/cm, flux/initial=0.2846
t=3e+05 s: N/N*=0.890, F_a=0.018 MV/cm, flux/initial=0.0446
t=1e+06 s: N/N*=0.974, F_a=-0.053 MV/cm, flux/initial=0.0014
t=1e+07 s: N/N*=0.977, F_a=-0.056 MV/cm, flux/initial=0.0000
largest shift of N/N* with half the steps: 0.0023
anode field crosses zero at: 3.5e+05 s
N/N* at crossing: 0.912
centroid to cathode at crossing: 27.42 nm
final N, d doubled / d: 0.508
flux/initial if plane removes ions: 0.813
dilute run N/N* at its time constant: 0.624
THERMAL END STATE
total N/N*: 0.9772
anode field: -0.057 MV/cm
field at ion-tight plane: 3.852 MV/cm
thermal voltage loss: 0.370 V
pile thickness 2kT/(qF): 0.235 nm
ion density at plane: 3.53e+20 cm^-3
NEGLECTED EFFECTS (rough)
breakdown field assumed: 10 MV/cm
least d without breakdown: 10 nm
packed layer at d=0, width: 0.44 nm
packed layer, cathode field: 452 MV/cm
electron current at cathode: 1.8e-15 A/cm2
initial ion current: 1.60e-11 A/cm2
electron charge in 1e6 s / sheet charge: 1.3e-03
hopping speed-up at initial field: 1.052
site filling at plane: 1.60 %
ion correlation energy shift: -0.33 eV
N* change per 0.5 V contact potential: 5 %
all assertions hold
```
